# Critical ionisation threshold of a methacrylic acid resist

## Problem

A model photoresist is a methacrylic acid copolymer. Each chain has $N$ acid sites, and a fraction $m$ of the sites still carries a protecting group. A protected site cannot ionise. Sites are independent of each other: each is deprotected with probability $1-m$, and a deprotected site ionises with probability $\alpha$. A chain dissolves when at least $K=fN$ of its sites are ionised.

| Quantity | Value |
|---|---|
| Acid constant of every free site, $\mathrm{p}K_a$ (assumed) | 5.0 |
| Developer pH | 6.0 |
| Sites per chain, $N$ (assumed) | 40 |
| Ionised sites needed, $K$ (assumed) | 24 |
| Gradient of $m$ across the feature edge, $g$ | 0.04 nm⁻¹ |
| Protected fraction in the dark region, $m_d$ | 0.70 |

Find

1. the threshold $m_\mathrm{th}$ at which the mean number of ionised sites equals $K$,
2. the width $\sigma_m$ of the transition in $m$, and its width $\sigma_x$ in nm at the edge,
3. the fraction of chains that dissolves in the dark region, with bounds that show how it depends on $N$.

**Conventions.** Activity coefficients are 1, and concentrations inside logarithms are divided by 1 mol/L. The quantities $m$, $f$, $u$ and $\alpha$ are pure numbers, and $\ln$ is the natural logarithm.

## Solution

### Ionisation probability of a site

For a free acid site, $K_a=[\mathrm{H^+}][\mathrm{A^-}]/[\mathrm{HA}]$. Both $K_a$ and $[\mathrm{H^+}]$ are in mol/L, so their ratio has no unit:

$$\frac{\alpha}{1-\alpha}=\frac{K_a}{[\mathrm{H^+}]}=10^{\,\mathrm{pH}-\mathrm{p}K_a}
\quad\Rightarrow\quad
\alpha=\frac{1}{1+10^{\,\mathrm{p}K_a-\mathrm{pH}}}.$$

This gives $\alpha=$ 0.909. A site must be both deprotected and ionised, so its probability of carrying charge is $u=(1-m)\alpha$.

### Threshold

The number $k$ of ionised sites is binomial, and the soluble fraction is

$$S=\sum_{k=K}^{N}\binom{N}{k}u^k(1-u)^{N-k}.$$

The mean of $k$ is $Nu$. It equals $K=fN$ when $u=f$, hence

$$m_\mathrm{th}=1-\frac{f}{\alpha},\qquad f\le\alpha .$$

With $f=K/N=$ 0.600, the threshold is $m_\mathrm{th}=$ 0.340. At this point the sum gives $S=$ 0.568. As $N\to\infty$ at fixed $f$, the central limit theorem takes this value to 1/2.

### Width

The variance of $k$ is $Nu(1-u)$, so at threshold the ionised fraction $k/N$ has standard deviation $\sqrt{f(1-f)/N}$. Since $|du/dm|=\alpha$, the corresponding width in $m$ is

$$\sigma_m=\frac{1}{\alpha}\sqrt{\frac{f(1-f)}{N}} .$$

The slope of $S$ confirms this. Differentiating the sum term by term, neighbouring terms cancel and leave

$$\frac{dS}{du}=N\binom{N-1}{K-1}u^{K-1}(1-u)^{N-K}.$$

At $u=f$, Stirling's formula for large $K$ and $N-K$ turns this into $\sqrt{N/[2\pi f(1-f)]}$. Therefore $dS/dm\to-1/(\sqrt{2\pi}\,\sigma_m)$, which is the central slope of a falling normal distribution function with standard deviation $\sigma_m$.

Numerically, $\sigma_m=$ 0.0852. The Stirling slope is −4.68, and the derivative of the full sum is −4.65.

Near the edge, let $m=m_\mathrm{th}+gx$. Then

$$\sigma_x=\frac{\sigma_m}{g},$$

which is 0.0852 divided by 0.04 nm⁻¹, or 2.13 nm.

### Soluble chains in the dark region

Here $u=(1-m_d)\alpha=$ 0.273, which is below $f$.

**Upper bound.** For any $s\ge1$, the factor $s^{k-K}$ is at least 1 in every term of $S$. Inserting it and extending the sum to all $k$ gives

$$S\le s^{-K}(1-u+us)^N .$$

The right side is smallest at $s=f(1-u)/[u(1-f)]$, which exceeds 1 because $u<f$. There $1-u+us=(1-u)/(1-f)$, so

$$S\le e^{-ND},\qquad D=f\ln\frac{f}{u}+(1-f)\ln\frac{1-f}{1-u}.$$

**Lower bound.** The term $k=K$ alone equals

$$\binom{N}{K}f^K(1-f)^{N-K}\,e^{-ND}.$$

The factor before the exponential is the largest of the $N+1$ probabilities of a binomial distribution with site probability $f$. These sum to 1, so the largest is at least $1/(N+1)$. Together,

$$\frac{e^{-ND}}{N+1}\le S\le e^{-ND}.$$

Hence $-(\ln S)/N\to D$ as $N\to\infty$ at fixed $f$ and $u$: the soluble fraction falls exponentially with chain length, at rate $D$ per site.

For the data, $D=$ 0.234 and $ND=$ 9.36. The bounds are 2.11 × 10⁻⁶ and 8.63 × 10⁻⁵, and the full sum gives $S=$ 1.44 × 10⁻⁵.

## Answers

| Quantity | Result |
|---|---|
| Threshold $m_\mathrm{th}$ | 0.340 |
| Width $\sigma_m$ | 0.0852 |
| Edge width $\sigma_x$ | 2.13 nm |
| Soluble fraction in the dark region | 1.44 × 10⁻⁵ |

At fixed $f$ and $\alpha$, a chain with four times as many sites has the same $m_\mathrm{th}$ and half the $\sigma_m$.